# A Schottky boundary condition for a Scharfetter–Gummel solver

Let an n-type semiconductor occupy \(0<x<L\), with a metal at \(x=0\) and an ideal ohmic contact at \(L\). The boundary condition that lets a drift-diffusion solver describe the metal contact is

\[
J=q v_R\,[\,n(0)-n_m\,],\qquad v_R=\frac{A^*T^2}{qN_c},\qquad n_m=N_c e^{-\phi_B/kT}. \tag{1}
\]

Here \(J\) is the conventional current density along \(+x\), \(q>0\) the elementary charge, \(\phi_B\) the barrier energy, \(N_c\) the effective density of states and \(A^*\) the Richardson constant. With the Scharfetter–Gummel flux inside the semiconductor, the current at forward bias \(V\) is

\[
J=\frac{q n_m\,(e^{qV/kT}-1)}{1/v_R+1/v_D},\qquad v_D=\frac{D}{\int_0^L e^{-u}\,dx}. \tag{2}
\]

\(D\) is the diffusion constant and \(u=q\psi/kT\) the scaled potential, with \(u(0)=0\). The current vanishes at \(V=0\) on every mesh, apart from rounding. It is thermionic for \(v_D\gg v_R\) and diffusion-limited for \(v_D\ll v_R\).

## The model and three naive choices

The model is one-dimensional and steady, with electrons only, no recombination, Boltzmann statistics, constant mobility \(\mu\), \(D=\mu kT/q\) and a barrier independent of bias. Drift and diffusion give

\[
J=-q\mu n\psi'+qDn'=qD(n'-nu')=qD\,e^{u}\frac{d}{dx}\left(ne^{-u}\right). \tag{3}
\]

Without recombination, \(J\) is independent of \(x\).

Measure energies from the metal Fermi level. The band edge is \(\phi_B-kTu\). Forward bias raises the electron Fermi level at the ohmic contact by \(qV\), so with \(n(L)=N_d\) the band edge there is \(qV+kT\ln(N_c/N_d)\). Equating the two expressions gives

\[
u_L=\frac{q(V_{bi}-V)}{kT},\qquad qV_{bi}=\phi_B-kT\ln\frac{N_c}{N_d},\qquad N_de^{-u_L}=n_me^{qV/kT}. \tag{4}
\]

Three simple choices then suggest themselves, and each fails:

- Setting \(n(0)=n_m\) makes the metal a perfect sink. The current can then exceed what thermal motion can carry across the interface.
- Setting \(J=qv_Rn(0)\) limits the outflow but lets nothing return, so current flows at zero bias.
- Central differences for (3) give a current at zero bias even when the contact condition is right.

The first two are cured by the contact condition, the third by the cell flux.

## What crosses the interface

Take electrons at the contact with a Maxwellian distribution and an isotropic mass \(m\), and let \(\eta\) be the band edge minus the Fermi level, in units of \(kT\). Each Cartesian component contributes a Gaussian integral:

\[
\int_{-\infty}^{\infty}e^{-\hbar^2k^2/2mkT}dk=\frac{\sqrt{2\pi mkT}}{\hbar},\qquad
\int_0^\infty\frac{\hbar k}{m}e^{-\hbar^2k^2/2mkT}dk=\frac{kT}{\hbar}.
\]

(In \(dk\), \(\hbar k\) and \(\hbar^2k^2\), \(k\) is a wave number; in \(kT\), and in \(A^*\) below, it is Boltzmann's constant.) With two spins and the factor \((2\pi)^{-3}\), the density is

\[
n=\frac{2}{(2\pi)^3}\frac{(2\pi mkT)^{3/2}}{\hbar^3}e^{-\eta}=N_ce^{-\eta},\qquad
N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.
\]

For the flux towards the metal, one of the three density integrals is replaced by the half-range velocity integral:

\[
\Phi=\frac{2}{(2\pi)^3}\,\frac{kT}{\hbar}\,\frac{2\pi mkT}{\hbar^2}\,e^{-\eta}
=\frac{A^*T^2}{q}e^{-\eta},\qquad A^*=\frac{qmk^2}{2\pi^2\hbar^3}.
\]

Hence \(\Phi=v_Rn\), with

\[
v_R=\frac{A^*T^2}{qN_c}=\sqrt{\frac{kT}{2\pi m}}. \tag{5}
\]

For an ellipsoidal valley with a principal axis along the normal, the two transverse integrals cancel in this ratio. The mass in \(v_R\) is then the normal mass, and \(A^*\) and \(N_c\) must come from the same band.

The metal also emits electrons. At equilibrium \(n(0)=n_m\) and the net flux is zero, so the emitted flux is \(v_Rn_m\). It keeps this value under bias because the metal stays in equilibrium and the barrier is fixed. Using \(\Phi=v_Rn(0)\) under bias is an approximation, because a net current distorts the Maxwellian; its effect is estimated in the last section. A net electron flux towards \(-x\) is a positive conventional current, which gives (1) with its sign.

## What a cell must preserve

Central differences on a cell of width \(h\), with \(d=u_{i+1}-u_i\), give

\[
J=\frac{qD}{h}\left[\left(1-\frac d2\right)n_{i+1}-\left(1+\frac d2\right)n_i\right].
\]

At \(J=0\) the density ratio is \((1+d/2)/(1-d/2)\), whereas equilibrium requires \(e^d\). For \(0<d<2\),

\[
\ln\frac{1+d/2}{1-d/2}=d+\frac{d^3}{12}+\dots>d .
\]

The errors add over the barrier. Starting from \(N_d\) at the ohmic contact, the scheme's zero-current density at the metal is \(rn_m\) with \(r<1\). The metal then emits more than it receives, and a negative current flows at zero bias.

The cure is to integrate (3) across the cell, treating \(u\) as linear and \(J\) as constant. Multiplication by \(e^{-u}/(qD)\) and integration give

\[
\frac{J}{qD}\int_{x_i}^{x_{i+1}}e^{-u}dx=n_{i+1}e^{-u_{i+1}}-n_ie^{-u_i},\qquad
\int_{x_i}^{x_{i+1}}e^{-u}dx=h\,e^{-u_i}\frac{1-e^{-d}}{d}. \tag{6}
\]

Multiplying by \(e^{u_i}\) and solving for \(J\),

\[
J=\frac{qD}{h}\,\frac{d}{1-e^{-d}}\left(n_{i+1}e^{-d}-n_i\right)
=\frac{qD}{h}\left[B(d)n_{i+1}-B(-d)n_i\right],\quad B(y)=\frac{y}{e^y-1}. \tag{7}
\]

Since \(B(-d)=e^dB(d)\), zero current now means \(n_{i+1}=e^dn_i\) for any \(d\).

## The discrete equations and their solution

Number the nodes from \(0\) to \(M\), let \(d_i=u_{i+1}-u_i\), and define \(s=v_Rh/D\). Equating the first cell flux to (1) and multiplying by \(h/(qD)\) gives the metal row:

\[
B(d_0)n_1-\left[B(-d_0)+s\right]n_0=-s\,n_m. \tag{8}
\]

Equal currents on the two sides of an interior node give

\[
B(d_i)n_{i+1}-\left[B(-d_i)+B(d_{i-1})\right]n_i+B(-d_{i-1})n_{i-1}=0,
\]

and the last row is \(n_M=N_d\). The system is tridiagonal and linear in \(n\).

To find the current, sum (6) over all cells. The right side telescopes. With \(u_0=0\), the last relation in (4) and \(I=\int_0^Le^{-u}dx\),

\[
\frac{JI}{qD}=n_me^{qV/kT}-n_0 .
\]

The contact condition gives \(n_0=n_m+J/(qv_R)\). Substituting it,

\[
\frac Jq\left(\frac ID+\frac1{v_R}\right)=n_m\left(e^{qV/kT}-1\right),
\]

which is (2). On the mesh, \(I\) is the integral for the piecewise linear potential. Both terms in the bracket are positive, so \(V=0\) forces \(J=0\) whatever the mesh or the interior potential, provided the end values obey (4).

The same steps without the returning flux replace \(e^{qV/kT}-1\) by \(e^{qV/kT}\). That condition gives a positive current even in reverse bias.

The potential follows from Poisson's equation with permittivity \(\varepsilon\):

\[
u''=\frac{n/N_d-1}{L_D^2},\qquad L_D^2=\frac{\varepsilon kT}{q^2N_d}. \tag{9}
\]

These are SI units; Gaussian units would replace \(\varepsilon=\varepsilon_r\varepsilon_0\) by \(\varepsilon_r/4\pi\).

Alternating (9) at fixed \(n\) with the continuity equation is risky. In neutral material a potential error \(\delta u\) produces \(\delta n\approx N_d\delta u\). For a mode of wave number \(\kappa\), the next Poisson solution has error \(-\delta u/(\kappa L_D)^2\). The error vanishes at the ohmic contact but not at the depletion edge, because it continues almost linearly through the depleted layer to the metal. The longest mode of a neutral region of width \(\ell\) is therefore close to a quarter wave, \(\kappa\approx\pi/2\ell\), and the error grows once \(\ell\) exceeds one to two \(L_D\). For the contact below at 0.3 V, with \(\ell\) measured from \(x=\sqrt{2u_L}\,L_D\), growth sets in near \(\ell=1.2\,L_D\).

Instead, hold \(w_i=n_ie^{-u_i}/N_d\) fixed, so that Newton's method sees the density respond to the potential. The algorithm is:

1. Start with a depletion parabola for \(u\) and \(w_i=e^{-u_L}\).
2. Solve \(F_i=u_{i+1}-2u_i+u_{i-1}-(h/L_D)^2(w_ie^{u_i}-1)=0\) by Newton's method with fixed end values. The diagonal derivative is \(-2-(h/L_D)^2w_ie^{u_i}\), and the neighbouring ones are \(1\).
3. Solve the continuity rows for \(n\) and update \(w\).
4. Repeat steps 2 and 3 until no \(u_i\) changes by more than \(10^{-8}\), then evaluate \(J\) from (1).

Evaluating \(J\) at the metal matters near equilibrium. Deep in the neutral region, (7) subtracts two terms of order \(qDN_d/h\), and their rounding error can hide a small current.

## The diffusion velocity of a depletion layer

When \(u_L\gg1\), \(v_D\) has a closed form. The integral \(I\) comes mostly from near the metal, so the quasi-Fermi level drops there. Where electrons contribute appreciable charge, it is nearly flat and \(n\approx N_de^{u-u_L}\). Multiply (9) by \(u'\) and integrate from \(0\) to \(L\), where \(u'\approx0\):

\[
-\frac{u'(0)^2}{2}=\frac{1-e^{-u_L}-u_L}{L_D^2}
\quad\Rightarrow\quad u'(0)^2\approx\frac{2b^2}{L_D^2},\qquad b^2=u_L-1 .
\]

The \(-1\) comes from the electron tail at the depletion edge. Near the metal \(u''=-1/L_D^2\), hence

\[
u=\frac{\sqrt2\,b\,x}{L_D}-\frac{x^2}{2L_D^2}=b^2-t^2,\qquad t=b-\frac{x}{\sqrt2L_D}.
\]

Changing variable to \(t\) and dropping the exponentially small remainder beyond \(t=0\),

\[
I\approx\sqrt2L_D\,e^{-b^2}\int_0^be^{t^2}dt=\sqrt2L_DF(b),\qquad v_D\approx\frac{D}{\sqrt2L_DF(b)}, \tag{10}
\]

where \(F\) is Dawson's function. For large \(b\), \(F(b)\approx(1+1/2b^2)/2b\). With the contact field \(\mathcal E_0=(kT/q)u'(0)\), this gives

\[
v_D\approx\mu\mathcal E_0\left(1-\frac1{2b^2}\right).
\]

To leading order, \(v_D\) is the drift velocity in the contact field.

## The two limits and the contact density

For \(v_D\gg v_R\), (2) becomes

\[
J_T=qn_mv_R(e^{qV/kT}-1)=A^*T^2e^{-\phi_B/kT}(e^{qV/kT}-1),
\]

and mobility drops out. For \(v_D\ll v_R\) it becomes \(J_D=qn_mv_D(e^{qV/kT}-1)\), and \(v_R\) drops out. Inserting (2) into \(n_0=n_m+J/(qv_R)\) gives

\[
\frac{n(0)}{n_m}=\frac{v_R+v_De^{qV/kT}}{v_R+v_D}. \tag{11}
\]

In the thermionic limit at forward bias this tends to \(e^{qV/kT}\): the quasi-Fermi level is flat up to the metal. In reverse bias that needs the stronger condition \(v_De^{qV/kT}\gg v_R\). A diffusion-limited current does not by itself pin \(n(0)\) at \(n_m\). That needs the stronger condition \(v_D(e^{qV/kT}-1)\ll v_R\).

## A contact with low mobility

Platinum on anatase TiO\(_2\) illustrates the diffusive side of the model: at the doping used here, its low mobility puts \(v_D\) below \(v_R\). At \(10^{19}\) cm\(^{-3}\), with the other inputs fixed, the larger contact field would reverse the order. The inputs are rough typical values: \(m=1.0\,m_e\), \(\phi_B=0.90\) eV, \(N_d=10^{17}\) cm\(^{-3}\), \(\mu=10\) cm\(^2\)/Vs, \(\varepsilon_r=30\), \(T=300\) K and \(L=400\) nm. The mesh has 800 cells of 0.5 nm.

These give \(N_c=2.51\times10^{19}\) cm\(^{-3}\), \(n_m=1.91\times10^4\) cm\(^{-3}\), \(V_{bi}=0.757\) V, \(L_D=20.7\) nm and \(v_R=2.69\times10^6\) cm/s. The thermionic saturation current \(J_s=qn_mv_R\) is \(8.22\times10^{-9}\) A/cm\(^2\).

At zero bias the solver gives \(J/J_s=-7\times10^{-13}\), which is rounding. With 100 cells of 4 nm it gives \(-1\times10^{-14}\). Central differences on that coarse mesh, with the same potential and contact condition, give \(-0.245\), with the sign derived above.

At 0.3 V the computed potential gives \(v_D=6.98\times10^5\) cm/s. The contact field is 0.0721 MV/cm, so \(\mu\mathcal E_0=7.21\times10^5\) cm/s. With \(u_L=0.457/0.02585=17.7\) and \(b^2=16.7\), the correction \(1-1/2b^2=0.970\) brings this to \(6.99\times10^5\) cm/s. Since \(v_D/v_R=0.26\),

\[
J=J_T\frac{v_D}{v_R+v_D}=9.01\times10^{-4}\times\frac{0.2595}{1.2595}
=1.86\times10^{-4}\ \text{A/cm}^2 .
\]

The thermionic formula alone is too large by a factor of 4.9, and the diffusion formula by 26%. Doubling the number of cells to 1600 changes \(J\) by \(3\times10^{-5}\) of its value; the preceding doubling, from 400 to 800, changed it by \(1.1\times10^{-4}\). The fourfold reduction is second-order convergence.

| \(V\) (V) | \(J\) (A/cm\(^2\)) | \(v_D\) (cm/s) |
|---|---|---|
| −0.5 | \(-2.54\times10^{-9}\) | \(1.21\times10^6\) |
| −0.1 | \(-2.16\times10^{-9}\) | \(9.85\times10^5\) |
| 0.2 | \(4.23\times10^{-6}\) | \(7.80\times10^5\) |
| 0.3 | \(1.86\times10^{-4}\) | \(6.98\times10^5\) |
| 0.4 | \(7.91\times10^{-3}\) | \(6.05\times10^5\) |

Over this range the reverse current does not saturate, because the contact field and \(v_D\) grow with reverse bias. By (2) it would approach \(-J_s\) only for \(v_D\gg v_R\). At this mobility even \(v_D=9v_R\) needs a contact field of about 2.4 MV/cm, beyond the rough breakdown scale of the oxide, so this saturation is a limit of the model and not something to expect from the contact. Image-force lowering, discussed in the last section, can also carry the reverse current past \(J_s\) in magnitude at much lower fields. In forward bias the contact field and \(v_D\) fall. From 0.3 to 0.4 V the current rises by a factor of 43, while \(e^{qV/kT}\) alone rises by 48.

Changing the mobility at 0.3 V, with all other inputs fixed, exposes both limits. The extreme values serve the mathematics and do not describe TiO\(_2\). Here \(J_D\) uses (10).

| \(\mu\) (cm\(^2\)/Vs) | \(J/J_T\) | \(J/J_D\) | \(n(0)/n_m\) |
|---|---|---|---|
| \(10^{-2}\) | 0.0003 | 0.9997 | 29 |
| \(10\) | 0.206 | 0.794 | \(2.3\times10^4\) |
| \(10^3\) | 0.963 | 0.037 | \(1.06\times10^5\) |
| \(10^5\) | 0.9996 | 0.0004 | \(1.10\times10^5\) |

In the first row the current is diffusion-limited to 0.03%, yet the model's contact density is 29 times \(n_m\). Setting \(n(0)=n_m\) would give nearly the right current and the wrong density.

## What a real contact changes

The image force can be a large correction. It adds \(q^2/(16\pi\varepsilon_{opt}kTx)\) to \(u\), where \(\varepsilon_{opt}\) is the optical permittivity, and moves the barrier top to a point \(x_t\) inside the semiconductor. Let \(\tilde u\) be the new scaled potential and \(\lambda=\tilde u(x_t)\). The equilibrium density at the top is \(n_me^\lambda\). Applying (1) there and integrating (3) from \(x_t\) replaces the denominator of (2) by

\[
\frac{e^{-\lambda}}{v_R}+\frac1D\int_{x_t}^Le^{-\tilde u}dx .
\]

With a rough relative optical permittivity of 6 and the computed potential at 0.3 V, the barrier falls by 41 meV, its top lies at 2.9 nm, and the current rises by a factor of 3.5. This assumes that electrons cross from the top to the metal without collisions, although the mean free path estimated below is only 0.6 nm. Continuing drift-diffusion to 0.6 nm from the metal and applying the emission condition there gives a factor of 3.2. The optical permittivity also assumes that the lattice cannot follow the electron. With frequent collisions the crossing is slow enough for the lattice to respond, so these factors are upper estimates in that respect: with the static value of 30 the barrier falls by only 19 meV and the first factor drops from 3.5 to 1.7.

Three other effects, also estimated at 0.3 V, are:

- **Tunnelling.** A WKB integral over a sharp triangular barrier, with full transmission above the top, multiplies emission by 1.5. Applied to \(v_R\) alone, this raises the current by \(1.2595/(1+0.2595/1.48)-1=7\%\). This leaves out that tunnelling electrons also bypass part of the diffusive barrier region. Letting them start from the local quasi-Fermi level, with the same transmission, raises the current by about 30%. Both figures neglect quantum reflection at the interface, which acts the other way and can outweigh the gain at an abrupt barrier.
- **Anisotropic mass.** Normal masses of 0.4 and 4 \(m_e\), rough values for the two principal directions, multiply the current by 1.08 and 0.83 if \(n_m\) and \(\mu\) are held fixed. If the relaxation time is held fixed instead, \(\mu\) varies inversely with the normal mass and the factors become 2.2 and 0.28, so the crystal orientation can matter as much as the image force.
- **One-sided velocities.** In forward bias few electrons return from the metal, so the distribution at the contact is not a full Maxwellian. A Monte Carlo estimate with a constant field equal to the contact field, and collisions that redraw the velocity from a Maxwellian, gives a current about 9% higher than drift-diffusion in the same constant field, and a contact density about half that of (11). The values of \(n(0)\) above are therefore those of the drift-diffusion model.

Operating temperature matters more than any of these three: going from 300 to 350 K at fixed barrier and mobility raises the current 34-fold. The contact field at −0.5 V is 0.12 MV/cm, well below the rough MV/cm scale of oxide breakdown.

The mobility raises a deeper question. The mean thermal speed is \(\sqrt{8kT/\pi m}=4v_R\), so the relaxation time \(\tau=\mu m/q\) gives a mean free path \(4v_R\tau=0.6\) nm. This is shorter than the 3.6 nm over which the barrier falls by \(kT\), so collisions do occur within the barrier region, as drift-diffusion requires. But \(\hbar/\tau=116\) meV exceeds \(kT=26\) meV, so a picture of sharp band states between collisions is only rough.

For real platinum contacts on anatase, the assumption of one fixed, uniform barrier is the most fragile. The barrier depends on the interface and on oxygen deficiency, and can vary across the contact. A uniform change of 0.1 eV at fixed \(V\) and \(v_D\) changes the current by \(e^{0.1/0.02585}\approx48\). The absolute currents above are therefore results of the model for its stated barrier, not predictions for a particular device. The ratio \(v_D/v_R\) depends on the barrier only through the field and is less sensitive.
